# Flexoelectric Normal Polarization Inside an Ising 180 Degree Ferroelectric Wall: verification in Python

```python
"""
Result under test: in a 180 degree wall with normal x, main polarization P(x)
and normal polarization p(x), flexoelectricity forces an odd p(x) obeying
   -gL p'' + K(x) p = flex * d(P^2)/dx,
   flex = f11 q12/C11 - f44 q44/(2 C44),   K = 1/eps_b + A(x).
C: stiffness, q: electrostriction (strain form), f: flexocoupling, g: gradient
coefficients, a, b, c: clamped local energy, u1 = u11, u5 = 2 u13,
u2 = u22 and u3 = u33 (constant through the wall), eps_b: background permittivity.
Working units: nm, V, C/m^2; energy density is then in GPa.
"""
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def derived(m):
    """Derived wall coefficients; accepts numbers or symbols."""
    S = m.u2 + m.u3
    return SimpleNamespace(
        gL=m.g11 - m.f11**2 / m.C11,
        gT=m.g44 - m.f44**2 / m.C44,
        flex=m.f11 * m.q12 / m.C11 - m.f44 * m.q44 / (2 * m.C44),
        a_wall=m.a - 2 * (m.q12 * m.u2 + m.q11 * m.u3)
        + 2 * m.q12 * m.C12 * S / m.C11,
        b_wall=m.b - 2 * m.q12**2 / m.C11,
        A0=m.a - 2 * m.q12 * S + 2 * m.q11 * m.C12 * S / m.C11,
        A2=m.c - 2 * m.q11 * m.q12 / m.C11 - m.q44**2 / m.C44)


def energy_without_flexo(m, p, P, u1, u5, dp, dP):
    local = (m.a * (p**2 + P**2) / 2 + m.b * (p**4 + P**4) / 4
             + m.c * p**2 * P**2 / 2)
    elastic = (m.C11 * (u1**2 + m.u2**2 + m.u3**2) / 2
               + m.C12 * (u1 * m.u2 + u1 * m.u3 + m.u2 * m.u3)
               + m.C44 * u5**2 / 2)
    striction = -(m.q11 * (u1 * p**2 + m.u3 * P**2)
                  + m.q12 * (u1 * P**2 + m.u3 * p**2 + m.u2 * (p**2 + P**2))
                  + m.q44 * u5 * p * P)
    return local + elastic + striction + m.g11 * dp**2 / 2 + m.g44 * dP**2 / 2


# ---------- symbolic variation of the energy with the Lifshitz invariant ----------
names = "a b c C11 C12 C44 q11 q12 q44 f11 f12 f44 g11 g44 u2 u3".split()
sym = SimpleNamespace(**{n: sp.Symbol(n) for n in names})
X, eta = sp.symbols("X eta")
p_, P_, u1_, u5_ = [sp.Function(n)(X) for n in ("p", "P", "u1", "u5")]
F = energy_without_flexo(sym, p_, P_, u1_, u5_, p_.diff(X), P_.diff(X))
F += -sym.f11 * (p_ * u1_.diff(X) - u1_ * p_.diff(X)) / 2
F += sym.f12 * (sym.u2 + sym.u3) * p_.diff(X) / 2
F += -sym.f44 * (P_ * u5_.diff(X) - u5_ * P_.diff(X)) / 2


def variation(energy, field):
    return (sp.diff(energy, field)
            - sp.diff(sp.diff(energy, field.diff(X)), X))


strains = {u1_: sp.solve(variation(F, u1_), u1_)[0],
           u5_: sp.solve(variation(F, u5_), u5_)[0]}
ds = derived(sym)
eq_p = variation(F, p_).subs(strains).doit().subs(p_, eta * p_).doit()
eq_P = variation(F, P_).subs(strains).doit().subs(p_, 0).doit()
source = eq_p.subs(eta, 0)
linear = sp.diff(sp.expand(eq_p), eta).subs(eta, 0)
assert sp.simplify(sp.expand(source + ds.flex * sp.diff(P_**2, X))) == 0
assert sp.simplify(sp.expand(
    linear - (ds.A0 + ds.A2 * P_**2) * p_ + ds.gL * p_.diff(X, 2))) == 0
assert sp.simplify(sp.expand(
    eq_P + ds.gT * P_.diff(X, 2) - ds.a_wall * P_ - ds.b_wall * P_**3)) == 0

# ---------- rough parameters in the regime of tetragonal PbTiO3 ----------
eps0 = const.epsilon_0 * 1e9
Ps, chi_c, chi_a, eps_rel = 0.75, 60.0, 100.0, 7.0
Q11, Q12, Q44 = 0.089, -0.026, 0.0675
lattice, temperature, carriers_cm3 = 0.40, 300.0, 1e18
eps_b = eps_rel * eps0
m = SimpleNamespace(C11=175.0, C12=79.0, C44=111.0, f11=3.0, f12=2.0, f44=1.0,
                    g11=0.20, g44=0.10)
m.q11 = m.C11 * Q11 + 2 * m.C12 * Q12
m.q12 = m.C11 * Q12 + m.C12 * (Q11 + Q12)
m.q44 = m.C44 * Q44
m.u2, m.u3 = Q12 * Ps**2, Q11 * Ps**2
m.a = -1 / (2 * eps0 * chi_c)
qQ = m.q11 * Q11 + 2 * m.q12 * Q12
m.b = -m.a / Ps**2 + 2 * qQ
m.c = 0.0
start = derived(m)
# c is set by the transverse susceptibility of the stress-free domain
m.c = (1 / (eps0 * chi_a) - start.A0) / Ps**2 - start.A2


def with_values(**changes):
    new = SimpleNamespace(**vars(m))
    for key, value in changes.items():
        setattr(new, key, value)
    return new


def width(d):
    return np.sqrt(2 * d.gT / -d.a_wall)


d0 = derived(m)
w = width(d0)
assert abs(-d0.a_wall / d0.b_wall - Ps**2) < 1e-10
assert d0.gL > 0 and d0.gT > 0

# ---------- discretized full energy: p, P, potential, u1, u5 all unknown ----------
h_ = sp.Symbol("h")
cell = sp.symbols("p0 P0 v0 p1 P1 v1 e1 e5")
p0, P0, v0, p1, P1, v1, e1, e5 = cell
pm, Pm = (p0 + p1) / 2, (P0 + P1) / 2
dp, dP, dv = (p1 - p0) / h_, (P1 - P0) / h_, (v1 - v0) / h_
E_cell = energy_without_flexo(sym, pm, Pm, e1, e5, dp, dP)
E_cell += (sym.f11 * e1 + sym.f12 * (sym.u2 + sym.u3)) * dp + sym.f44 * e5 * dP
E_cell += -eps_b * dv**2 / 2 + pm * dv
varied = ("f11", "f44", "g44")
E_cell = E_cell.subs({getattr(sym, n): getattr(m, n)
                      for n in names if n not in varied})
arguments = list(cell) + [h_] + [getattr(sym, n) for n in varied]
gradient = [sp.diff(E_cell, s) for s in cell]
hessian = [sp.diff(g, s) for g in gradient for s in cell]
grad_fun = sp.lambdify(arguments, gradient, "numpy", cse=True)
hess_fun = sp.lambdify(arguments, hessian, "numpy", cse=True)


def full_wall(mm, half=3.0, cells=1200, sense=1.0):
    """Stationary point of the full energy, started from an even p(x)."""
    nodes = cells + 1
    x = np.linspace(-half, half, nodes)
    h = x[1] - x[0]
    ww = width(derived(mm))
    z = np.zeros(3 * nodes + 2 * cells)
    z[0:3 * nodes:3] = 0.02 * np.exp(-(x / ww)**2)
    z[1:3 * nodes:3] = sense * Ps * np.tanh(x / ww)
    last = 3 * (nodes - 1)
    z[0] = z[last] = 0.0
    z[1], z[last + 1] = -sense * Ps, sense * Ps
    z[3 * (cells // 2) + 1] = 0.0
    j = np.arange(cells)
    idx = np.array([3 * j + k for k in range(6)]
                   + [3 * nodes + 2 * j, 3 * nodes + 2 * j + 1])
    centre = 3 * (cells // 2) + 1      # pins the wall position only
    fixed = [0, 1, 2, last, last + 1, last + 2, centre]
    free = np.setdiff1d(np.arange(z.size), fixed)
    rows = np.repeat(idx, 8, axis=0).ravel()
    cols = np.tile(idx, (8, 1)).ravel()
    extra = (h, mm.f11, mm.f44, mm.g44)

    def total_gradient():
        parts = grad_fun(*z[idx], *extra)
        out = np.zeros(z.size)
        for k in range(8):
            np.add.at(out, idx[k], np.broadcast_to(parts[k], (cells,)))
        return out

    change = 1.0
    for _ in range(30):
        parts = hess_fun(*z[idx], *extra)
        data = np.array([np.broadcast_to(q, (cells,)) for q in parts]).ravel()
        H = coo_matrix((data, (rows, cols)), shape=(z.size, z.size)).tocsr()
        step = spsolve(H[free][:, free].tocsc(), -total_gradient()[free])
        z[free] += step
        change = np.max(np.abs(step))
        if change < 1e-10:
            break
    assert change < 1e-8
    assert abs(total_gradient()[centre]) < 1e-6   # pinned node is in equilibrium
    return SimpleNamespace(x=x, p=z[0:3 * nodes:3], P=z[1:3 * nodes:3],
                           v=z[2:3 * nodes:3], u1=z[3 * nodes::2],
                           u5=z[3 * nodes + 1::2], mid=cells // 2)


def half_wall(mm, spacing, offset, count, force=None, slope=None):
    """Derived equations on x > 0; offset 1: node at centre, 0.5: centre between."""
    d = derived(mm)
    if force is None:
        force = lambda P: d.a_wall * P + d.b_wall * P**3
        slope = lambda P: d.a_wall + 3 * d.b_wall * P**2
    x = (np.arange(count) + offset) * spacing
    lap = (np.diag(-2.0 * np.ones(count)) + np.diag(np.ones(count - 1), 1)
           + np.diag(np.ones(count - 1), -1))
    if offset == 0.5:
        lap[0, 0] = -3.0
    lap /= spacing**2
    edge = np.zeros(count)
    edge[-1] = Ps / spacing**2
    P = Ps * np.tanh(x / width(d))
    for _ in range(40):
        res = d.gT * (lap @ P + edge) - force(P)
        step = np.linalg.solve(d.gT * lap - np.diag(slope(P)), -res)
        P = P + step
        if np.max(np.abs(step)) < 1e-12:
            break
    assert np.max(np.abs(step)) < 1e-9
    inner = P[0]**2 if offset == 0.5 else 0.0
    sq = np.concatenate(([inner], P**2, [Ps**2]))
    drive = d.flex * (sq[2:] - sq[:-2]) / (2 * spacing)
    K = 1 / eps_b + d.A0 + d.A2 * P**2
    return x, P, np.linalg.solve(np.diag(K) - d.gL * lap, drive)


def signed_peak(values):
    return values[np.argmax(np.abs(values))]


# ---------- main solution: odd, and equal to the derived linear equation ----------
full = full_wall(m)
assert np.max(np.abs(full.p + full.p[::-1])) < 1e-8
assert np.max(np.abs(full.P + full.P[::-1])) < 1e-8
right = full.p[full.mid + 1:-1]
peak = signed_peak(right)
x_peak = full.x[full.mid + 1 + np.argmax(np.abs(right))]
core = right[full.x[full.mid + 1:-1] < 6 * w]
assert np.all(core * d0.flex > 0)

# one per cent allows for the feedback of p on P and for both grids
peaks = {}
for f11, f44 in ((3.0, 1.0), (3.0, 0.0), (0.0, 1.0)):
    mm = with_values(f11=f11, f44=f44)
    sol = full_wall(mm)
    _, _, p_lin = half_wall(mm, 0.005, 1.0, 599)
    p_right = sol.p[sol.mid + 1:-1]
    peaks[(f11, f44)] = signed_peak(p_right)
    assert np.max(np.abs(p_right - p_lin)) < 0.01 * np.max(np.abs(p_lin))
assert peaks[(3.0, 0.0)] > 0 > peaks[(0.0, 1.0)]

# no flexocoupling: no p; balanced channels: no p up to the grid error
none = full_wall(with_values(f11=0.0, f44=0.0))
assert np.max(np.abs(none.p)) < 1e-9
f44_cancel = 2 * m.f11 * m.q12 * m.C44 / (m.C11 * m.q44)
balanced = full_wall(with_values(f44=f44_cancel))
assert np.max(np.abs(balanced.p)) < 3e-3 * abs(peak)
reverse = full_wall(m, sense=-1.0)
assert np.max(np.abs(reverse.p - full.p)) < 1e-8

# ---------- bracket by two constant stiffnesses ----------
K_centre = 1 / eps_b + d0.A0
K_domain = K_centre + d0.A2 * Ps**2
assert 0 < K_centre < K_domain


def green_solution(x, K):
    lam = np.sqrt(d0.gL / K)

    def integrand(y):
        t = np.tanh(y / w)
        return np.exp(-abs(x - y) / lam) * 2 * Ps**2 / w * t * (1 - t**2)
    total = quad(integrand, -4, x, limit=200)[0] + quad(integrand, x, 4, limit=200)[0]
    return d0.flex * total / (2 * np.sqrt(K * d0.gL))


for x_test in (0.1, 0.2, 0.3):
    exact = abs(np.interp(x_test, full.x, full.p))
    assert abs(green_solution(x_test, K_domain)) < exact
    assert exact < abs(green_solution(x_test, K_centre))
low, high = [abs(green_solution(x_peak, K)) for K in (K_domain, K_centre)]

# ---------- wide-wall limit ----------
wide_m = with_values(g44=10.0)
wide_d = derived(wide_m)
wide_w = width(wide_d)
wide = full_wall(wide_m, half=30.0)
t = np.tanh(wide.x / wide_w)
local = (wide_d.flex * 2 * Ps**2 / wide_w * t * (1 - t**2)
         / (1 / eps_b + wide_d.A0 + wide_d.A2 * Ps**2 * t**2))
wide_error = np.max(np.abs(wide.p - local)) / np.max(np.abs(local))
assert wide_error < 0.02
wide_v_ratio = wide.v[wide.mid] / (-wide_d.flex * Ps**2)
assert abs(wide_v_ratio - 1) < 0.08      # A(x) is neglected beside 1/eps_b
simple_peak = 4 * eps_b * abs(d0.flex) * Ps**2 / (3 * np.sqrt(3) * w)

# ---------- potential, strains, feedback ----------
v_centre = full.v[full.mid]
v_poisson = -trapezoid(full.p[full.mid:], full.x[full.mid:]) / eps_b
assert abs(v_centre - v_poisson) < 1e-6
assert abs(full.u1[0] - Q12 * Ps**2) < 1e-6
shear = full.u5[full.mid]
assert abs(shear / (-m.f44 * Ps / (w * m.C44)) - 1) < 0.01
strain_change = -m.q12 * Ps**2 / m.C11
feedback = np.max(np.abs(full.P - Ps * np.tanh(full.x / w))) / Ps
assert feedback < 0.01

# ---------- stability against the in-plane component P2 ----------
xs = np.linspace(-6, 6, 4801)[1:-1]
hs = xs[1] - xs[0]
P_sq = Ps**2 * np.tanh(xs / w)**2
B0 = (m.a - 2 * (m.q11 * m.u2 + m.q12 * m.u3)
      + 2 * m.q12 * m.C12 * (m.u2 + m.u3) / m.C11)
B2 = m.c - 2 * m.q12**2 / m.C11
bloch = eigh_tridiagonal(B0 + B2 * P_sq + 2 * d0.gT / hs**2,
                         -d0.gT / hs**2 * np.ones(xs.size - 1),
                         select="i", select_range=(0, 0))[0][0]
s = (-1 + np.sqrt(1 + 4 * B2 * Ps**2 * w**2 / d0.gT)) / 2
bloch_formula = B0 + B2 * Ps**2 - d0.gT * s**2 / w**2
assert abs(bloch - bloch_formula) < 1e-3 and bloch > 0

# ---------- sizes of neglected effects ----------
_, _, p_site = half_wall(m, lattice, 1.0, 14)
_, _, p_between = half_wall(m, lattice, 0.5, 14)
a6 = -1 / (4 * eps0 * chi_c)             # tricritical energy, same Ps and chi_c
beta = 2 * (qQ - m.q12**2 / m.C11)
_, _, p_six = half_wall(
    m, 0.005, 1.0, 599,
    force=lambda P: a6 * P * (1 - (P / Ps)**4) + beta * P * (P**2 - Ps**2),
    slope=lambda P: a6 * (1 - 5 * (P / Ps)**4) + beta * (3 * P**2 - Ps**2))
kT = const.k * temperature / const.e
bound_cm3 = (-np.gradient(full.p, full.x)[full.mid] * 1e9
             / const.e * 1e-6)
carrier_response = carriers_cm3 * abs(np.exp(v_centre / kT) - 1)

print("Rough PbTiO3-like inputs")
print(f"Ps = {100*Ps:.1f} uC/cm2")
print(f"relative susceptibility along P = {chi_c:.0f}, across P = {chi_a:.0f}")
print(f"background relative permittivity = {eps_rel:.0f}")
print(f"C11, C12, C44 = {m.C11:.0f}, {m.C12:.0f}, {m.C44:.0f} GPa")
print(f"Q11, Q12, Q44 = {Q11:.3f}, {Q12:.3f}, {Q44:.4f} m4/C2")
print(f"f11, f12, f44 = {m.f11:.1f}, {m.f12:.1f}, {m.f44:.1f} V")
print(f"g11, g44 = {m.g11*1e-9:.2e}, {m.g44*1e-9:.2e} V m3/C")
print("Derived coefficients")
print(f"q11, q12, q44 = {m.q11:.3f}, {m.q12:.3f}, {m.q44:.3f} 1e9 V m/C")
print(f"renormalized g11, g44 = {d0.gL*1e-9:.3e}, {d0.gT*1e-9:.3e} V m3/C")
print(f"a_wall = {d0.a_wall:.3f} 1e9 V m/C")
print(f"b_wall = {d0.b_wall:.3f} 1e9 V m5/C3")
print(f"Lambda, normal-strain part = {m.f11*m.q12/m.C11:.5f} V m4/C2")
print(f"Lambda, shear part = {-m.f44*m.q44/(2*m.C44):.5f} V m4/C2")
print(f"Lambda, total = {d0.flex:.5f} V m4/C2")
print(f"1/eps_b = {1/eps_b:.2f} 1e9 V m/C")
print(f"K at centre, in domain = {K_centre:.2f}, {K_domain:.2f} 1e9 V m/C")
print(f"wall half-width w = {w:.3f} nm")
print(f"length lambda (domain K) = {np.sqrt(d0.gL/K_domain):.3f} nm")
print("Full nonlinear solution")
print(f"p at its peak on x>0 = {100*peak:.4f} uC/cm2")
print(f"peak position = {x_peak:.3f} nm")
print(f"peak |p|/Ps = {abs(peak)/Ps:.2e}")
print(f"bracket at peak = {100*low:.4f} to {100*high:.4f} uC/cm2")
print(f"simple wide-wall peak estimate = {100*simple_peak:.4f} uC/cm2")
print(f"peak |E1| = {10*abs(peak)/eps_b:.3f} MV/cm")
print(f"potential at centre = {1000*v_centre:.2f} mV")
print(f"-Lambda Ps^2 = {-1000*d0.flex*Ps**2:.2f} mV")
print(f"P^2 part of u11, centre minus domain = {strain_change:.2e}")
print(f"shear strain u5 at centre = {shear:.4f}")
print(f"largest change of P by p, over Ps = {feedback:.1e}")
print("Separate channels and limits")
print(f"p peak with f44=0 = {100*peaks[(3.0, 0.0)]:.4f} uC/cm2")
print(f"p peak with f11=0 = {100*peaks[(0.0, 1.0)]:.4f} uC/cm2")
print(f"f44 that cancels Lambda = {f44_cancel:.3f} V")
print(f"largest |p| at cancellation = {100*np.max(np.abs(balanced.p)):.1e} uC/cm2")
print(f"wide-wall test: w = {wide_w:.2f} nm, error of local law = {wide_error:.1e}")
print(f"wide-wall potential/(-Lambda Ps^2) = {wide_v_ratio:.3f}")
print(f"lowest P2 stiffness in wall = {bloch:.3f} 1e9 V m/C")
print("Neglected effects")
print(f"lattice spacing = {lattice:.2f} nm, spacing/w = {lattice/w:.2f}")
print(f"lattice p peak, centre on site = {100*signed_peak(p_site):.4f} uC/cm2")
print(f"lattice p peak, centre between = {100*signed_peak(p_between):.4f} uC/cm2")
print(f"tricritical energy, p peak = {100*signed_peak(p_six):.4f} uC/cm2")
print(f"kT/e at {temperature:.0f} K = {1000*kT:.2f} mV")
print(f"bound charge at centre = {bound_cm3:.2e} e/cm3")
print(f"assumed electron density = {carriers_cm3:.1e} cm-3")
print(f"its change at centre = {carrier_response:.1e} cm-3")
print("all tests passed")
```

Running it gives:

```
Rough PbTiO3-like inputs
Ps = 75.0 uC/cm2
relative susceptibility along P = 60, across P = 100
background relative permittivity = 7
C11, C12, C44 = 175, 79, 111 GPa
Q11, Q12, Q44 = 0.089, -0.026, 0.0675 m4/C2
f11, f12, f44 = 3.0, 2.0, 1.0 V
g11, g44 = 2.00e-10, 1.00e-10 V m3/C
Derived coefficients
q11, q12, q44 = 11.467, 0.427, 7.493 1e9 V m/C
renormalized g11, g44 = 1.486e-10, 9.099e-11 V m3/C
a_wall = -2.063 1e9 V m/C
b_wall = 3.668 1e9 V m5/C3
Lambda, normal-strain part = 0.00732 V m4/C2
Lambda, shear part = -0.03375 V m4/C2
Lambda, total = -0.02643 V m4/C2
1/eps_b = 16.13 1e9 V m/C
K at centre, in domain = 15.53, 17.26 1e9 V m/C
wall half-width w = 0.297 nm
length lambda (domain K) = 0.093 nm
Full nonlinear solution
p at its peak on x>0 = -0.1774 uC/cm2
peak position = 0.230 nm
peak |p|/Ps = 2.37e-03
bracket at peak = 0.1696 to 0.1843 uC/cm2
simple wide-wall peak estimate = 0.2388 uC/cm2
peak |E1| = 0.286 MV/cm
potential at centre = 12.61 mV
-Lambda Ps^2 = 14.87 mV
P^2 part of u11, centre minus domain = -1.37e-03
shear strain u5 at centre = -0.0227
largest change of P by p, over Ps = 4.6e-05
Separate channels and limits
p peak with f44=0 = 0.0478 uC/cm2
p peak with f11=0 = -0.2112 uC/cm2
f44 that cancels Lambda = 0.217 V
largest |p| at cancellation = 3.9e-06 uC/cm2
wide-wall test: w = 3.11 nm, error of local law = 5.4e-03
wide-wall potential/(-Lambda Ps^2) = 0.983
lowest P2 stiffness in wall = 0.392 1e9 V m/C
Neglected effects
lattice spacing = 0.40 nm, spacing/w = 1.35
lattice p peak, centre on site = -0.0979 uC/cm2
lattice p peak, centre between = -0.0469 uC/cm2
tricritical energy, p peak = -0.1733 uC/cm2
kT/e at 300 K = 25.85 mV
bound charge at centre = 8.29e+19 e/cm3
assumed electron density = 1.0e+18 cm-3
its change at centre = 6.3e+17 cm-3
all tests passed
```
